# Optimum Number Fraction for Heterocoagulation of Equal-Sized Silica and Alumina: a numerical check

```python
# RESULT UNDER TEST
# Equal-sized silica (1) and alumina (2), silica number fraction n:
#   1/W = n^2/W11 + (1-n)^2/W22 + 2 n (1-n)/W12.
# If like pairs never stick, W is least at n = 1/2 and equals 2*W12,
# hence two when unlike pairs stick at the Smoluchowski rate (W12 = 1).
# W = (reference event rate)/(actual initial event rate).
# s = surface gap / radius, energies in kT, potentials in volts,
# kappa = inverse Debye length, drag = relative viscous resistance factor.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar

temperature = 298.15
kT = const.k * temperature
eps = 78.4 * const.epsilon_0
viscosity = 0.89e-3
radius = 50e-9
psi_si, psi_al = -0.040, 0.035
ham_si, ham_al = 0.8e-20, 4.0e-20
ham_mix = np.sqrt(ham_si * ham_al)
rho_si, rho_al = 2200.0, 3950.0


def overall_ratio(n, w11, w22, w12):
    return 1 / (n**2 / w11 + (1 - n)**2 / w22 + 2 * n * (1 - n) / w12)


def interior_optimum(w11, w22, w12):
    a, b, c = 1 / w11, 1 / w22, 1 / w12
    d = 2 * c - a - b
    return (c - b) / d, d / (c * c - a * b)


def inverse_debye(millimolar):
    # 1 mM equals 1 mol/m^3; monovalent salt
    return np.sqrt(2 * const.N_A * millimolar * const.e**2 / (eps * kT))


def layer_energy(s, p1, p2, kappa):
    q = np.exp(-kappa * radius * s)
    cross = 2 * p1 * p2 * (np.log1p(q) - np.log1p(-q))
    same = (p1**2 + p2**2) * np.log1p(-q * q)
    return np.pi * eps * radius / 2 * (cross + same) / kT


def vdw_energy(s, hamaker):
    r2 = (2 + s)**2
    g = s * (4 + s)
    return -hamaker / (6 * kT) * (2 / g + 2 / r2 + np.log(g / r2))


def drag(s):
    return (6 * s * s + 13 * s + 2) / (6 * s * s + 4 * s)


def fuchs(energy, with_drag=True, s_min=1e-6):
    s_max = 1e5
    x = np.linspace(np.log(s_min), np.log(s_max), 40001)
    s = np.exp(x)
    u = drag(s) if with_drag else 1.0
    f = 2 * u * np.exp(energy(s)) * s / (2 + s)**2
    dx = x[1] - x[0]
    return dx * (f.sum() - (f[0] + f[-1]) / 2) + 2 / (2 + s_max)


def pair_ratio(p1, p2, hamaker, kappa):
    return fuchs(lambda s: layer_energy(s, p1, p2, kappa)
                 + vdw_energy(s, hamaker))


# --- Pair counting: minimum for particles that stick only to the other kind
total = 200
counted = []
for n_si in range(1, total):
    kinds = np.array([0] * n_si + [1] * (total - n_si))
    unlike = np.triu(kinds[:, None] != kinds[None, :], 1).sum()
    counted.append(total * (total - 1) / 2 / unlike)
best_count = int(np.argmin(counted)) + 1
count_min = min(counted)
assert best_count == total // 2
assert abs(count_min - 2 * (1 - 1 / total)) < 1e-12
ideal = minimize_scalar(lambda n: overall_ratio(n, np.inf, np.inf, 1.0),
                        bounds=(0.01, 0.99), method="bounded",
                        options={"xatol": 1e-9})
assert abs(ideal.x - 0.5) < 1e-6 and abs(ideal.fun - 2) < 1e-10

# --- Pair counting with three finite sticking ratios (error of order 1/N)
many = 2000
kinds = np.array([0] * 600 + [1] * 1400)
stick = 1 / np.array([[50.0, 1.2], [1.2, 4.0]])
events = np.triu(stick[kinds[:, None], kinds[None, :]], 1).sum()
assert abs(many**2 / 2 / events / overall_ratio(0.3, 50, 4, 1.2) - 1) < 3e-3

# --- When like alumina pairs stick faster than unlike ones, pure is best
grid = np.linspace(0, 1, 1001)
assert np.argmin(overall_ratio(grid, 1e9, 1.0, 1.5)) == 0

# --- Double-layer energy from numerical plate potentials
def plate_pressure(x_gap):
    m = 2001
    dx = x_gap / m
    bands = np.ones((3, m - 1))
    bands[1] = -2 - dx * dx
    rhs = np.zeros(m - 1)
    rhs[0], rhs[-1] = -psi_si, -psi_al
    p = np.concatenate(([psi_si], solve_banded((1, 1), bands, rhs), [psi_al]))
    i = m // 2
    return 0.5 * (p[i] * p[i + 1] - ((p[i + 1] - p[i]) / dx)**2)


kappa_low, kappa_high = inverse_debye(1.0), inverse_debye(30.0)
x0 = 0.5
nodes, weights = np.polynomial.legendre.leggauss(50)
span = 12.5 * (nodes + 1)
numeric_layer = np.pi * radius * eps / kT * 12.5 * sum(
    w * t * plate_pressure(x0 + t) for w, t in zip(weights, span))
formula_layer = layer_energy(x0 / (kappa_low * radius),
                             psi_si, psi_al, kappa_low)
assert abs(numeric_layer / formula_layer - 1) < 1e-3

# --- Van der Waals energy by summing r^-6 over two spheres, gap = radius
gr, wr = np.polynomial.legendre.leggauss(12)
gr, wr = (gr + 1) / 2, wr / 2
gc, wc = np.polynomial.legendre.leggauss(12)
R, C = np.meshgrid(gr, gc, indexing="ij")
vol = (wr[:, None] * wc[None, :] * R**2).ravel()
z = (R * C).ravel()
p = (R * np.sqrt(1 - C**2)).ravel()
acc = 0.0
for phi in (np.arange(16) + 0.5) * 2 * np.pi / 16:
    d2 = ((3 + z[None, :] - z[:, None])**2 + p[:, None]**2 + p[None, :]**2
          - 2 * p[:, None] * p[None, :] * np.cos(phi))
    acc += vol @ (d2**-3) @ vol / 16
numeric_vdw = -ham_mix / (np.pi**2 * kT) * (2 * np.pi)**2 * acc
assert abs(numeric_vdw / vdw_energy(1.0, ham_mix) - 1) < 1e-3

# --- Drag limits: thin-film pressure integral and far-field mobility
gap = 1e-3
# t = (distance from axis)^2 / radius, scaled by the gap
film = quad(lambda t: t / (1 + t)**3, 0, np.inf)[0] / gap
assert abs(drag(gap) / film - 1) < 0.01
assert abs(drag(100.0) * (1 - 1.5 / 102.0) - 1) < 1e-3

# --- Fuchs integral against a finite-difference diffusion problem
def unlike_energy(s):
    return layer_energy(s, psi_si, psi_al, kappa_low) + vdw_energy(s, ham_mix)


s_cut, cells = 0.05, 8000
y = np.linspace(0, 1 / (2 + s_cut), cells + 1)   # y = radius/centre distance
dy = y[1]
v = np.concatenate(([0.0], unlike_energy(1 / y[1:] - 2)))
mobility = 1 / drag(1 / ((y[1:] + y[:-1]) / 2) - 2)
half_dv = np.diff(v) / 2
right = mobility * (1 + half_dv) / dy
left = mobility * (-1 + half_dv) / dy
bands = np.zeros((3, cells - 1))
bands[0, 1:] = right[1:-1]
bands[1] = left[1:] - right[:-1]
bands[2, :-1] = -left[1:-1]
rhs = np.zeros(cells - 1)
rhs[0] = left[0]                                 # concentration 1 far away
conc = solve_banded((1, 1), bands, rhs)
flux = -(right[0] * conc[0] + left[0])
w_diffusion = 2 / flux
w_integral = fuchs(unlike_energy, s_min=s_cut)
assert abs(w_diffusion / w_integral - 1) < 2e-3
assert abs(fuchs(lambda s: 0 * s, with_drag=False) - 1) < 1e-5

# --- Worked example
def three_ratios(kappa):
    return (pair_ratio(psi_si, psi_si, ham_si, kappa),
            pair_ratio(psi_al, psi_al, ham_al, kappa),
            pair_ratio(psi_si, psi_al, ham_mix, kappa))


low, high = three_ratios(kappa_low), three_ratios(kappa_high)
optima = []
for ratios in (low, high):
    assert ratios[2] < min(ratios[:2])
    found = minimize_scalar(lambda n: overall_ratio(n, *ratios),
                            bounds=(0.001, 0.999), method="bounded",
                            options={"xatol": 1e-9})
    n_star, w_star = interior_optimum(*ratios)
    assert abs(found.x - n_star) < 1e-5
    assert abs(found.fun / w_star - 1) < 1e-9
    optima.append((n_star, w_star))
assert abs(optima[0][0] - 0.5) < 1e-3
assert abs(optima[0][1] / (2 * low[2]) - 1) < 1e-3

w_charge = fuchs(lambda s: layer_energy(s, psi_si, psi_al, kappa_low), False)
w_no_drag = fuchs(unlike_energy, False)
w_uncharged = fuchs(lambda s: vdw_energy(s, ham_mix))
w_weaker = pair_ratio(0.9 * psi_si, 0.9 * psi_al, ham_mix, kappa_low)
k_s = 8 * kT / (3 * viscosity)
volume_fraction = 1e-4
density = volume_fraction / (4 * np.pi * radius**3 / 3)
time_ideal = 2 * 2 / (k_s * density)
time_model = 2 * optima[0][1] / (k_s * density)

# Shear flow v_x = G z: inward flux through the collision sphere
polar = quad(lambda t: abs(np.cos(t)) * np.sin(t)**2, 0, np.pi,
             points=[np.pi / 2])[0]
azimuth = 4 * quad(np.cos, 0, np.pi / 2)[0]
shear_factor = polar * azimuth / 2
assert abs(shear_factor - 4 / 3) < 1e-8
tank_shear = 100.0
pad_speed, pad_gap = 1.0, 20e-6
pad_shear = pad_speed / pad_gap
shear_ratio = [4 / 3 * g * (2 * radius)**3 / k_s
               for g in (tank_shear, pad_shear)]
size_ratio = 1.2
size_factor = (1 + size_ratio)**2 / (4 * size_ratio)
mass_fraction = rho_si / (rho_si + rho_al)

print(f"Ideal optimum silica number fraction: {ideal.x:.4f}")
print(f"Ideal minimum overall ratio W: {ideal.fun:.4f}")
print(f"Counted minimum W for {total} particles: {count_min:.4f}")
for n in (0.1, 0.3, 0.5):
    print(f"Ideal W at n = {n:.1f}: "
          f"{overall_ratio(n, np.inf, np.inf, 1):.3f}")
print(f"Rough densities silica, alumina: {rho_si:.0f}, {rho_al:.0f} kg/m3")
print(f"Silica mass fraction at n = 1/2: {mass_fraction:.3f}")
print(f"Temperature: {temperature:.2f} K")
print(f"Relative permittivity: {eps / const.epsilon_0:.1f}")
print(f"Viscosity: {viscosity * 1e3:.2f} mPa s")
print(f"Particle radius: {radius * 1e9:.0f} nm")
print(f"Potentials silica, alumina: {psi_si*1e3:.0f}, {psi_al*1e3:.0f} mV")
print(f"Reduced potentials e psi/kT: {const.e*psi_si/kT:.2f}, "
      f"{const.e*psi_al/kT:.2f}")
print(f"Hamaker silica, alumina, mixed: {ham_si*1e21:.1f}, "
      f"{ham_al*1e21:.1f}, {ham_mix*1e21:.1f} zJ")
for salt, kap, w, opt in ((1, kappa_low, low, optima[0]),
                          (30, kappa_high, high, optima[1])):
    print(f"{salt} mM: Debye length {1e9/kap:.2f} nm, "
          f"kappa*a {kap*radius:.2f}")
    print(f"{salt} mM: W11 silica {w[0]:.3e}, W22 alumina {w[1]:.3e}")
    print(f"{salt} mM: W12 unlike {w[2]:.4f}")
    print(f"{salt} mM: optimum n {opt[0]:.4f}, minimum W {opt[1]:.4f}")
    print(f"{salt} mM: W at n = 1/2 {overall_ratio(0.5, *w):.4f}")
print(f"W12 at 1 mM, charge only, no drag: {w_charge:.4f}")
print(f"W12 at 1 mM, charge and vdW, no drag: {w_no_drag:.4f}")
print(f"W12 uncharged, vdW and drag: {w_uncharged:.4f}")
print(f"2*W12 at 1 mM relative to uncharged rate: "
      f"{2 * low[2] / w_uncharged:.4f}")
print(f"W12 at 1 mM, potentials 10 % lower: {w_weaker:.4f}")
print(f"W12 cut at 2.5 nm gap, integral: {w_integral:.5f}")
print(f"W12 cut at 2.5 nm gap, diffusion solve: {w_diffusion:.5f}")
print(f"Smoluchowski rate constant: {k_s:.3e} m3/s")
print(f"Particle volume fraction: {volume_fraction:.1e}")
print(f"Particle number density: {density:.3e} 1/m3")
print(f"Initial aggregation time 2W/(k_s N), ideal: {time_ideal:.2f} s")
print(f"Initial aggregation time, 1 mM model: {time_model:.2f} s")
print(f"Shear rates tank, pad gap: {tank_shear:.0f}, {pad_shear:.0f} 1/s")
print(f"Pad speed and gap: {pad_speed:.1f} m/s, {pad_gap*1e6:.0f} um")
print(f"Shear/Brownian rate, tank: {shear_ratio[0]:.4f}")
print(f"Shear/Brownian rate, pad gap: {shear_ratio[1]:.2f}")
print(f"Unlike-pair rate factor at size ratio {size_ratio:.1f}: "
      f"{size_factor:.4f}")
print("tests ok")
```

Output:

```
Ideal optimum silica number fraction: 0.5000
Ideal minimum overall ratio W: 2.0000
Counted minimum W for 200 particles: 1.9900
Ideal W at n = 0.1: 5.556
Ideal W at n = 0.3: 2.381
Ideal W at n = 0.5: 2.000
Rough densities silica, alumina: 2200, 3950 kg/m3
Silica mass fraction at n = 1/2: 0.358
Temperature: 298.15 K
Relative permittivity: 78.4
Viscosity: 0.89 mPa s
Particle radius: 50 nm
Potentials silica, alumina: -40, 35 mV
Reduced potentials e psi/kT: -1.56, 1.36
Hamaker silica, alumina, mixed: 8.0, 40.0, 17.9 zJ
1 mM: Debye length 9.61 nm, kappa*a 5.20
1 mM: W11 silica 1.562e+20, W22 alumina 5.878e+10
1 mM: W12 unlike 0.9742
1 mM: optimum n 0.5000, minimum W 1.9484
1 mM: W at n = 1/2 1.9484
30 mM: Debye length 1.76 nm, kappa*a 28.49
30 mM: W11 silica 4.192e+13, W22 alumina 3.407e+00
30 mM: W12 unlike 1.5298
30 mM: optimum n 0.3553, minimum W 2.3727
30 mM: W at n = 1/2 2.4986
W12 at 1 mM, charge only, no drag: 0.6846
W12 at 1 mM, charge and vdW, no drag: 0.6817
W12 uncharged, vdW and drag: 1.5881
2*W12 at 1 mM relative to uncharged rate: 1.2269
W12 at 1 mM, potentials 10 % lower: 0.9949
W12 cut at 2.5 nm gap, integral: 0.97418
W12 cut at 2.5 nm gap, diffusion solve: 0.97418
Smoluchowski rate constant: 1.233e-17 m3/s
Particle volume fraction: 1.0e-04
Particle number density: 1.910e+17 1/m3
Initial aggregation time 2W/(k_s N), ideal: 1.70 s
Initial aggregation time, 1 mM model: 1.65 s
Shear rates tank, pad gap: 100, 50000 1/s
Pad speed and gap: 1.0 m/s, 20 um
Shear/Brownian rate, tank: 0.0108
Shear/Brownian rate, pad gap: 5.41
Unlike-pair rate factor at size ratio 1.2: 1.0083
tests ok
```
